\paragraph{Beside the problem.}
Two identical quantum dots in a gated semiconductor layer share two electrons. The model keeps one real orbital per dot, $l$ and $r$, orthonormal and exchanged by a mirror, and a Hamiltonian free of spin. Its one-electron part has $h_{ll}=h_{rr}=\varepsilon$ and $h_{lr}=-t$, with $t>0$. The repulsion integrals are $(ll|ll)=(rr|rr)=U$ and $(ll|rr)=V$; those containing the product $lr$ are set to zero. In $(ij|kl)$ the first pair of orbitals belongs to electron 1 and the second to electron 2.

An unrestricted Hartree--Fock (UHF) calculation gives a determinant with one spin on each side. Its spin-flipped partner is added, and the two are mixed by nonorthogonal configuration interaction (NOCI). The following values are made for this exercise and rounded as shown:
\begin{center}
\begin{tabular}{ll}
UHF energy $E_U$ & 3.274 meV\\
UHF expectation value $\sigma=\langle S^2\rangle/\hbar^2$ & 0.71\\
NOCI singlet energy $E_+$ & 3.194 meV\\
full-CI singlet energy $E_F$, kept for a check & 3.184 meV
\end{tabular}
\end{center}
The energies share one zero. Rounding errors are at most $e=$ 0.0005 meV in each energy and $d=$ 0.005 in $\sigma$. Find $t$, $W=U-V$ and $C=2\varepsilon+V$, with their errors.

\paragraph{On ``pair the orbitals''.}
Let $x_i$ and $y_j$ be the occupied spin orbitals of two normalised $N$-electron determinants, and let $O_{ij}=\langle x_i|y_j\rangle$. The singular value decomposition $O=X\Sigma Y^\dagger$ defines
\begin{equation}
a_k=\sum_i x_iX_{ik},\qquad b_k=\sum_j y_jY_{jk},\qquad \langle a_k|b_l\rangle=s_k\delta_{kl},\quad s_k\ge 0 .
\end{equation}
Each determinant is thereby multiplied by $\det X$ or $\det Y$. The original matrix elements are therefore those of the paired determinants times the phase $\eta=\det X\,(\det Y)^*$. In particular, the overlap is $\eta\prod_k s_k$. The same $\eta$ must multiply the Hamiltonian element.

\paragraph{On ``the rules follow''.}
Expand the ket determinant in permutations of the $b_k$. A one-electron operator touches one position, and every other position contributes an overlap $\langle a_k|b_l\rangle$, which vanishes for $l\neq k$. This leaves the identity permutation. A two-electron operator touches two positions, so the exchange of those two survives as well. With $\langle kl|g|mn\rangle$ meaning $a_k,b_m$ for electron 1 and $a_l,b_n$ for electron 2,
\begin{align}
\langle h\rangle_{ab}&=\sum_k\langle a_k|h|b_k\rangle\prod_{m\ne k}s_m, \label{one}\\
\langle g\rangle_{ab}&=\sum_{k<l}\bigl(\langle kl|g|kl\rangle-\langle kl|g|lk\rangle\bigr)\prod_{m\neq k,l}s_m. \label{two}
\end{align}
Equation \eqref{one} omits one factor $s_m$ per term, so it vanishes when more than one singular value is zero. Equation \eqref{two} omits two, so it vanishes when more than two are zero.

If every $s_k$ is nonzero, the missing factors can be restored by division. The one-electron part becomes $\bigl(\prod_m s_m\bigr)\,\mathrm{tr}(hP)$ with the co-density
\begin{equation}
P=\sum_k \frac{|b_k\rangle\langle a_k|}{s_k}.
\end{equation}
If some $s_k=0$, this form is undefined, while \eqref{one} and \eqref{two} still hold.

\paragraph{On ``for two electrons we find''.}
Let $a$ and $b$ be the real UHF orbitals, with $s=\langle a|b\rangle$, and fix the order of columns as
\begin{equation}
\Phi_1=|a\alpha\;b\beta|,\qquad \Phi_2=|b\alpha\;a\beta| .
\end{equation}
The occupied overlap matrix is $\mathrm{diag}(s,s)$, so for $s\ge0$ the orbitals are already paired and $\eta=1$. The exchange term in \eqref{two} vanishes by spin, and
\begin{equation}
S_{12}=s^2,\qquad H_{12}=2s\,h_{ab}+(ab|ab). \label{h12}
\end{equation}
The two singular values reach zero together. At $s=0$ the one-electron part of $H_{12}$ is therefore gone, and $(ab|ab)$ is what remains.

\paragraph{On ``by symmetry''.}
Flipping both spins gives $H_{22}=H_{11}$. With real $H_{12}$ and $s^2<1$, the generalised eigenvalue problem has the solutions $\Phi_1\pm\Phi_2$, with
\begin{equation}
E_\pm=\frac{H_{11}\pm H_{12}}{1\pm S_{12}} . \label{epm}
\end{equation}
In the column order above, the spatial part of the plus state is $a(1)b(2)+b(1)a(2)$, a singlet; the minus state is a triplet. Exchanging the columns of one determinant reverses the signs of $H_{12}$ and $S_{12}$, and with them the labels.

The triplet part of $\Phi_1$ is $\tfrac12(\Phi_1-\Phi_2)$, with squared norm $\tfrac12(1-s^2)$. A triplet has $S^2=2\hbar^2$, hence
\begin{equation}
\sigma=1-s^2 . \label{sigma}
\end{equation}

\paragraph{On ``insert the orbitals''.}
Write $a=\cos\varphi\,l+\sin\varphi\,r$ and $b=\sin\varphi\,l+\cos\varphi\,r$ with $0<\varphi<\pi/4$, so that $s=\sin2\varphi$. Then $h_{aa}=h_{bb}=\varepsilon-ts$ and $h_{ab}=\varepsilon s-t$. The repulsion integrals are $(aa|bb)=\tfrac12Us^2+V(1-\tfrac12s^2)$ and $(ab|ab)=\tfrac12(U+V)s^2$. Hence
\begin{align}
H_{11}&=C-2ts+\tfrac12Ws^2, \label{h11}\\
H_{12}&=Cs^2-2ts+\tfrac12Ws^2 .
\end{align}
UHF makes $H_{11}$ stationary, which gives $Ws=2t$. Orbital changes that break the mirror relation between $a$ and $b$ add no condition: mirror and spin flip together leave the energy unchanged and reverse such changes, so the slope along them is zero. Inserting $Ws=2t$ gives
\begin{equation}
E_U=C-ts,\qquad E_+=C-\frac{2ts}{1+s^2},\qquad E_-=C. \label{model}
\end{equation}
Two orthonormalised $1s$ orbitals of H$_2$ lead to the same equations if the same integrals are kept and the nuclear repulsion is added to $C$.

\paragraph{On ``the parameters can be fitted''.}
Put $\Delta=E_U-E_+$. From \eqref{model}, $\Delta=ts(1-s^2)/(1+s^2)$. With \eqref{sigma} and $Ws=2t$ the inversion is
\begin{equation}
t=\Delta\,\frac{2-\sigma}{\sigma\sqrt{1-\sigma}},\qquad
W=2\Delta\,\frac{2-\sigma}{\sigma(1-\sigma)},\qquad
C=E_U+\Delta\,\frac{2-\sigma}{\sigma}. \label{inv}
\end{equation}
The data give $\Delta=$ 0.0800 meV and $s=$ 0.539. The parameters are $t=$ 0.270 meV, $W=$ 1.00 meV and $C=$ 3.419 meV.

The triplet energy $E_-$ would add no fourth condition. Equation \eqref{epm} implies $2H_{11}=(1+s^2)E_++(1-s^2)E_-$ before any model is chosen, so $E_-$ follows from the three values already used.

\paragraph{On ``within the error''.}
Logarithmic differentiation of \eqref{inv} gives
\begin{align}
\frac{\delta t}{t}&=\frac{\delta\Delta}{\Delta}+\left[\frac{1}{2(1-\sigma)}-\frac{2}{\sigma(2-\sigma)}\right]\delta\sigma,\\
\frac{\delta W}{W}&=\frac{\delta\Delta}{\Delta}+\left[\frac{1}{1-\sigma}-\frac{2}{\sigma(2-\sigma)}\right]\delta\sigma,\\
\delta C&=\frac{2}{\sigma}\,\delta E_U-\frac{2-\sigma}{\sigma}\,\delta E_+-\frac{2\Delta}{\sigma^2}\,\delta\sigma .
\end{align}
The two energies are rounded separately, so $|\delta\Delta|\le2e$. Taking absolute values term by term gives the first-order bounds below. The last column comes from \eqref{inv} itself, evaluated at the least favourable ends of the data intervals.
\begin{center}
\begin{tabular}{lccc}
 & value (meV) & first-order bound (meV) & interval (meV)\\
$t$ & 0.2699 & 0.0040 & 0.2660 to 0.2739\\
$W$ & 1.0024 & 0.0189 & 0.9838 to 1.0216\\
$C$ & 3.4194 & 0.0039 & 3.4155 to 3.4233
\end{tabular}
\end{center}
To find these ends one needs the signs of the brackets. The bracket for $t$ is zero at $\sigma=3-\sqrt5$ and negative below; the bracket for $W$ is zero at $\sigma=2-\sqrt2$ and positive above. The interval of $\sigma$ lies between these two points. The largest $t$ therefore belongs to the smallest $\sigma$, and the largest $W$ to the largest $\sigma$. In all three bounds the energies contribute more than $\sigma$ does.

The errors of $t$ and $W$ are linked. Their ratio is $t/W=\tfrac12\sqrt{1-\sigma}$, from which $\Delta$ has dropped out. Its relative error is at most $d/[2(1-\sigma)]$ to first order, or 0.86\,\%. Adding the separate relative bounds of $t$ and $W$ would give 3.4\,\%. An offset common to $E_U$ and $E_+$ leaves $t$ and $W$ unchanged and moves $C$ by that same offset.

\paragraph{On ``compare with full CI''.}
Three values fixed three parameters, so the fit by itself tests nothing. The reserved energy does. The mirror-even singlets of the model are $(lr+rl)/\sqrt2$, with energy $C$, and $(ll+rr)/\sqrt2$, with energy $C+W$; they are coupled by $-2t$. The lower root, with $2t=Ws$, is
\begin{equation}
E_F=C-\frac W2\left(\sqrt{1+4s^2}-1\right)=E_+-\kappa\Delta, \label{fci}
\end{equation}
\begin{equation}
\kappa(\sigma)=\frac{2-\sigma}{\sigma(1-\sigma)}\left(\sqrt{5-4\sigma}-1\right)-\frac2\sigma .
\end{equation}
The second form uses \eqref{inv} and $C-E_+=2\Delta/\sigma$. It expresses the prediction in the data themselves, so shared errors are counted once:
\begin{equation}
|\delta E_F|\le(1+2\kappa)\,e+\Delta\,|\kappa'(\sigma)|\,d .
\end{equation}
With $\kappa=$ 0.126, the prediction is $E_F=$ 3.1839 meV with a first-order bound of 0.0010 meV. This bound is smaller than that of $C$. The reserved value, 3.184 meV, differs from the prediction by less than its own rounding error. The data are thus consistent with the model, in which full CI lies 0.010 meV below the NOCI singlet.